# Oxide thickness on silicon from the Si 2p intensity ratio: a numerical check

```python
"""Oxide thickness on silicon from the Si 2p photoelectron intensity ratio.

Result under test: d = L cos(theta) ln(1 + R/R_inf), which gives 1.38 nm for
R = 0.45, R_inf = 0.90, L = 3.4 nm, theta = 0.
d: oxide thickness; L: attenuation length in the oxide for both signals;
theta: emission angle from the surface normal;
R: oxide/substrate intensity ratio of the sample;
R_inf: intensity of opaque oxide divided by intensity of clean silicon.
The independent road sums the emission of thin slices of a layered sample.
"""
import numpy as np
from scipy.constants import N_A
from scipy.integrate import quad
from scipy.optimize import brentq

R = 0.45
R_INF = 0.90
L = 3.4                      # nm

# Rough material data: densities in g/cm3, molar masses in g/mol
N_OX = 2.2 / 60.08 * N_A * 1e-21      # Si atoms per nm3 in SiO2
N_SI = 2.33 / 28.09 * N_A * 1e-21     # Si atoms per nm3 in silicon
A_SI = 0.543                         # nm, silicon lattice constant
L_SI_ROUGH = 2.8                     # nm, rough attenuation length in Si


def thickness(ratio, ratio_inf, length, angle_deg=0.0):
    """Derived formula, thickness in nm."""
    return length * np.cos(np.radians(angle_deg)) * np.log1p(ratio / ratio_inf)


def layer_signals(layers, angle_deg=0.0, slices=4000):
    """Signal of each layer, listed from the surface down.

    Each layer is (thickness, emitter density, attenuation length)."""
    cosine = np.cos(np.radians(angle_deg))
    optical_depth_above = 0.0
    signals = []
    for thick, density, length in layers:
        step = thick / slices
        middle = (np.arange(slices) + 0.5) * step
        escape = np.exp(-optical_depth_above - middle / (length * cosine))
        signals.append(density * step * escape.sum())
        optical_depth_above += thick / (length * cosine)
    return signals


def reference_ratio(length_si, angle_deg=0.0):
    """Opaque oxide sample over clean silicon sample."""
    oxide = layer_signals([(40 * L, N_OX, L)], angle_deg)[0]
    silicon = layer_signals([(40 * length_si, N_SI, length_si)], angle_deg)[0]
    return oxide / silicon


def sample_ratio(d, length_si, angle_deg=0.0, carbon=0.0):
    """Oxide over substrate signal of one oxidized sample."""
    layers = [(carbon, 0.0, 3.0), (d, N_OX, L),
              (40 * length_si, N_SI, length_si)]
    _, oxide, silicon = layer_signals(layers, angle_deg)
    return oxide / silicon


# The formula recovers known thicknesses of sliced samples
worst = 0.0
for length_si in (1.7, 2.8):
    for angle in (0.0, 40.0):
        ref = reference_ratio(length_si, angle)
        for d_true in (0.5, 1.4, 4.0):
            for carbon in (0.0, 1.0):
                seen = sample_ratio(d_true, length_si, angle, carbon)
                error = abs(thickness(seen, ref, L, angle) - d_true)
                worst = max(worst, error)
assert worst < 1e-4          # nm, limited by the slice width

# The exercise: root search on the sliced sample against the formula
d = thickness(R, R_INF, L)
l_si_implied = N_OX * L / (N_SI * R_INF)
ref_slices = reference_ratio(l_si_implied)
assert abs(ref_slices - R_INF) < 1e-4


def search_thickness(target):
    return brentq(lambda x: sample_ratio(x, l_si_implied) - target, 0.01, 10.0)


d_slices = search_thickness(R)
assert abs(d_slices - d) < 1e-4
assert abs(d_slices - 1.38) < 0.005

# The ratio of one sample rises with thickness and has no upper limit
scan = [sample_ratio(x, l_si_implied) for x in np.linspace(0.1, 30.0, 60)]
assert np.all(np.diff(scan) > 0) and scan[-1] > 1000

# Transmitted and saturated fractions from the sliced signals
film = layer_signals([(d, N_OX, L), (40 * l_si_implied, N_SI, l_si_implied)])
clean = layer_signals([(40 * l_si_implied, N_SI, l_si_implied)])[0]
opaque = layer_signals([(40 * L, N_OX, L)])[0]
sub_fraction = film[1] / clean
ox_fraction = film[0] / opaque
assert abs(sub_fraction - 2 / 3) < 1e-4
assert abs(ox_fraction - 1 / 3) < 1e-4

# Sensitivity to the measured ratio, by differences of the root search
slope = L / (R_INF + R)
slope_slices = (search_thickness(R + 0.01) - search_thickness(R - 0.01)) / 0.02
assert abs(slope_slices / slope - 1) < 1e-3

# The same film at 40 degrees
ratio_40 = sample_ratio(d, l_si_implied, 40.0)
ratio_40_formula = R_INF * np.expm1(d / (L * np.cos(np.radians(40.0))))
assert abs(ratio_40 - ratio_40_formula) < 1e-4

# Common errors
d_linear = L * R / R_INF
d_no_reference = L * np.log1p(R)

# Kinetic energies differ by the chemical shift; length grows as E**0.75
e_sub, e_ox = 1486.6 - 99.0, 1486.6 - 103.0      # eV, rough binding energies
l_ox_signal = L * (e_ox / e_sub) ** 0.75
d_energy = brentq(lambda x: R_INF * (1 - np.exp(-x / l_ox_signal))
                  * np.exp(x / L) - R, 0.01, 10.0)

# Collection cone of 10 degrees half-angle around the normal
cone = np.radians(10.0)
cone_ox = quad(lambda t: np.sin(t) * np.cos(t)
               * (1 - np.exp(-d / (L * np.cos(t)))), 0, cone)[0]
cone_sub = quad(lambda t: np.sin(t) * np.cos(t)
                * np.exp(-d / (L * np.cos(t))), 0, cone)[0]
d_cone = thickness(R_INF * cone_ox / cone_sub, R_INF, L)
assert d_cone > d

# Equal areas that are 0.3 nm thinner and 0.3 nm thicker than the mean
patches = [layer_signals([(d + s, N_OX, L),
                          (40 * l_si_implied, N_SI, l_si_implied)])
           for s in (-0.3, 0.3)]
patch_ratio = sum(p[0] for p in patches) / sum(p[1] for p in patches)
d_patches = thickness(patch_ratio, R_INF, L)
assert d_patches < d

# One Si(100) monolayer of suboxide expressed as thickness of SiO2
d_suboxide = (2 / A_SI**2) / N_OX

# Substrate signal raised 20 % by crystal direction, absent from R_inf
d_crystal = thickness(1.2 * R, R_INF, L)

# Reference ratio expected from densities and a rough length in silicon
r_inf_rough = reference_ratio(L_SI_ROUGH)
d_rough = thickness(R, r_inf_rough, L)
shifts = [0.1 * d, thickness(R, 1.1 * R_INF, L) - d, d_energy - d,
          d_cone - d, d_patches - d, d_suboxide, d_crystal - d]
assert d_rough - d > max(abs(s) for s in shifts)

print(f"Measured ratio R: {R:.2f}")
print(f"Reference ratio R_inf: {R_INF:.2f}")
print(f"Attenuation length in oxide L: {L:.1f} nm")
print(f"R/R_inf: {R / R_INF:.3f}")
print(f"ln(1 + R/R_inf): {np.log1p(R / R_INF):.4f}")
print(f"Thickness from formula: {d:.4f} nm = {10 * d:.1f} angstrom")
print(f"Thickness from slice sum and root search: {d_slices:.4f} nm")
print(f"Largest error over 24 sliced samples: {worst:.1e} nm")
print(f"Substrate signal / clean silicon: {sub_fraction:.4f}")
print(f"Oxide signal / opaque oxide: {ox_fraction:.4f}")
print(f"Linear formula L R/R_inf: {d_linear:.2f} nm")
print(f"Linear formula, excess: {100 * (d_linear / d - 1):.0f} %")
print(f"R_inf left out: {d_no_reference:.2f} nm")
print(f"Slope dd/dR, formula: {slope:.3f} nm")
print(f"Slope dd/dR, slices: {slope_slices:.3f} nm")
print(f"Shift for R 5 % higher: {thickness(1.05 * R, R_INF, L) - d:+.3f} nm")
print(f"Ratio of same film at 40 degrees: {ratio_40:.3f}")
print("Limits of the model (rough inputs):")
print(f"L 10 % longer: {shifts[0]:+.3f} nm")
print(f"R_inf 10 % higher: {shifts[1]:+.3f} nm")
print(f"Kinetic energies: {e_sub:.0f} eV substrate, {e_ox:.0f} eV oxide")
print(f"Energy difference of the peaks: {shifts[2]:+.4f} nm")
print(f"Collection cone, half-angle 10 degrees: {shifts[3]:+.4f} nm")
print(f"Thickness uneven by +-0.3 nm: {shifts[4]:+.4f} nm")
print(f"One suboxide monolayer as SiO2: {d_suboxide:.2f} nm")
print(f"Substrate signal enhanced 20 %: {shifts[6]:+.2f} nm")
print(f"Si atoms in oxide: {N_OX:.1f} per nm3")
print(f"Si atoms in silicon: {N_SI:.1f} per nm3")
print(f"Length in silicon implied by R_inf: {l_si_implied:.2f} nm")
print(f"Rough length in silicon: {L_SI_ROUGH:.1f} nm")
print(f"R_inf from that rough length: {r_inf_rough:.3f}")
print(f"Thickness with that R_inf: {d_rough:.2f} nm")
print(f"Shift with that R_inf: {d_rough - d:+.2f} nm")
print("PASS")
```

Output:

```
Measured ratio R: 0.45
Reference ratio R_inf: 0.90
Attenuation length in oxide L: 3.4 nm
R/R_inf: 0.500
ln(1 + R/R_inf): 0.4055
Thickness from formula: 1.3786 nm = 13.8 angstrom
Thickness from slice sum and root search: 1.3786 nm
Largest error over 24 sliced samples: 1.4e-05 nm
Substrate signal / clean silicon: 0.6667
Oxide signal / opaque oxide: 0.3333
Linear formula L R/R_inf: 1.70 nm
Linear formula, excess: 23 %
R_inf left out: 1.26 nm
Slope dd/dR, formula: 2.519 nm
Slope dd/dR, slices: 2.519 nm
Shift for R 5 % higher: +0.056 nm
Ratio of same film at 40 degrees: 0.628
Limits of the model (rough inputs):
L 10 % longer: +0.138 nm
R_inf 10 % higher: -0.105 nm
Kinetic energies: 1388 eV substrate, 1384 eV oxide
Energy difference of the peaks: -0.0020 nm
Collection cone, half-angle 10 degrees: +0.0105 nm
Thickness uneven by +-0.3 nm: -0.0132 nm
One suboxide monolayer as SiO2: 0.31 nm
Substrate signal enhanced 20 %: +0.22 nm
Si atoms in oxide: 22.1 per nm3
Si atoms in silicon: 50.0 per nm3
Length in silicon implied by R_inf: 1.67 nm
Rough length in silicon: 2.8 nm
R_inf from that rough length: 0.536
Thickness with that R_inf: 2.07 nm
Shift with that R_inf: +0.69 nm
PASS
```
